\section*{Fitting Saturation Curves by Eliminating the Plateau Amplitude}

\section{Two pulses}

In one half-cycle of atomic layer deposition, a precursor pulse of length $t$ fills a fraction of the reactive sites. Suppose that the growth per cycle follows $y=A(1-e^{-kt})$, with plateau $A$ and rate constant $k$, and that it is measured at two pulse times, $t$ and $2t$. With $u=e^{-kt}$,
\begin{equation}
y_1=A(1-u),\qquad y_2=A(1-u^2)=A(1-u)(1+u).
\end{equation}
Division removes the amplitude: $y_2/y_1=1+u$. Hence
\begin{equation}
k=-\frac1t\ln\!\left(\frac{y_2}{y_1}-1\right),\qquad
A=\frac{y_1}{1-u}=\frac{y_1^2}{2y_1-y_2}.
\end{equation}
A positive finite $k$ requires $y_1<y_2<2y_1$. If $y_2=2y_1$, the data lie on a straight line through the origin and show no saturation. If $y_2=y_1$, they are already flat.

The shape of the data fixes $k$, and the amplitude follows. Two points leave nothing to average over noise, however. In the data used below, the pair at 0.02 and 0.04 s has $y=0.0340$ and $0.0547$ nm, giving $k=24.8\ \mathrm{s^{-1}}$. The pair at 0.10 and 0.20 s has $0.0853$ and $0.0992$ nm, giving $18.1\ \mathrm{s^{-1}}$. All points should contribute, each according to its reliability.

\section{What goes wrong with a guessed plateau}

The exponential law follows if the sites are identical and independent, the reaction is irreversible, and the precursor pressure at the surface is uniform and constant during the pulse. The coverage $\theta$ then obeys
\begin{equation}
\frac{d\theta}{dt}=k(1-\theta),\qquad \theta(0)=0.
\end{equation}
Separating variables gives $-\ln(1-\theta)=kt$, and $y=A\theta$ gives the fitting law.

A tempting scheme takes the largest measured value as $A$ and fits a line to $z=-\ln(1-y/A)=kt$. With the largest value of the example, $A=0.1001$ nm, the point $y=0.0992$ nm at 0.20 s gives $z=4.71$ and $k=23.6\ \mathrm{s^{-1}}$. The point $y=0.0936$ nm at 0.15 s gives $18.2\ \mathrm{s^{-1}}$. The reason for the scatter is
\begin{equation}
\frac{\partial z}{\partial y}=\frac{1}{A-y}.
\end{equation}
At 0.20 s the denominator is 0.9 pm, so an error of 1.2 pm in $y$ changes $z$ by about 1.3 in linear estimate. The point that defined the plateau gives an infinite $z$ and must be discarded. Noise in one datum has become a systematic error in all the others.

The repair is to leave the data untransformed and let them all determine $A$. For times $t_i>0$, at least two of them distinct, and weights $w_i>0$, minimize
\begin{equation}
F(A,k)=\sum_i w_i(y_i-Af_i)^2,\qquad f_i=1-e^{-kt_i}.
\end{equation}
For independent errors of known relative size, $w_i$ is proportional to the inverse variance. A general two-parameter search would now need starting values for both $A$ and $k$, although $F$ is only quadratic in $A$. That part can be solved in closed form.

\section{Eliminating the amplitude}

Omitting the index in sums, expand $F$ at fixed $k$ and complete the square:
\begin{align}
F&=\sum wy^2-2A\sum wfy+A^2\sum wf^2\\
&=\sum wf^2\,(A-A^*)^2+R(k),
\end{align}
where
\begin{equation}
A^*(k)=\frac{\sum wfy}{\sum wf^2},\qquad
R(k)=\sum wy^2-\frac{(\sum wfy)^2}{\sum wf^2}.
\label{reduced}
\end{equation}
Since $\sum wf^2>0$ for $k>0$, we have $F(A,k)\ge R(k)$, with equality at $A=A^*(k)$. If $\hat k$ minimizes $R$, then
\begin{equation}
F(A,k)\ge R(k)\ge R(\hat k)=F(A^*(\hat k),\hat k).
\end{equation}
The reduced search therefore finds the joint minimum without approximation. In computation, $R$ is better summed from the squared residuals than from \eqref{reduced}, which subtracts two nearly equal numbers when the fit is good.

The amplitude changes with $k$, but this adds nothing to the slope. Define
\begin{equation}
r=y-A^*f,\qquad g=\frac{\partial f}{\partial k}=te^{-kt},\qquad G=\sum wrg.
\end{equation}
By the chain rule,
\begin{equation}
R'(k)=F_A\frac{dA^*}{dk}+F_k=F_k=-2A^*G,
\label{slope}
\end{equation}
because $F_A=0$ at $A^*$. For $A^*>0$ the remaining task is to solve $G(k)=0$. Near a regular minimum $G$ crosses zero linearly while $R$ changes quadratically, so the root can be located more finely in floating-point arithmetic than the lowest value of $R$.

\section{Where the one-dimensional search can fail}

\subsection{The two ends}

As $k\to0$, $f\simeq kt$. The amplitude $A^*$ grows as $1/k$, but the fitted curve stays finite:
\begin{equation}
A^*f\to t\,\frac{\sum wty}{\sum wt^2}.
\end{equation}
This is the best line through the origin. As $k\to\infty$, $f\to1$ at every positive time and the curve becomes the weighted mean of the data. If some trial $k$ gives an $R$ below both limiting values, continuity guarantees a minimum at finite positive $k$. If the lowest trial value lies at an end of a wide scan, the data have not determined a rate, and the search should say so.

\subsection{Noise-free data have one minimum}

Write $\omega=wf^2$, $\rho=y/f$, $q=g/f$ and $\Omega=\sum\omega$. Then $A^*=\sum\omega\rho/\Omega$ is a weighted mean of $\rho$, and
\begin{align}
G&=\sum\omega(\rho-A^*)q
=\sum\omega\rho q-\frac{1}{\Omega}\sum\omega\rho\sum\omega q\\
&=\frac{1}{2\Omega}\sum_{i,j}\omega_i\omega_j(\rho_i-\rho_j)(q_i-q_j).
\label{cov}
\end{align}
Expanding the double sum gives the line above it. The sign of $G$ thus depends on whether $\rho$ and $q$ vary with time in the same sense.

Let $\phi(x)=x/(e^x-1)$. The numerator of $\phi'$ is $e^x-1-xe^x$. It vanishes at $x=0$ and has derivative $-xe^x<0$, so $\phi$ decreases for $x>0$. Therefore $q=t/(e^{kt}-1)=\phi(kt)/k$ falls with time. For noise-free data $y=A_0(1-e^{-k_0t})$ with $A_0>0$,
\begin{equation}
\frac{d\ln\rho}{dt}=\frac{k_0}{e^{k_0t}-1}-\frac{k}{e^{kt}-1}
=\frac{\phi(k_0t)-\phi(kt)}{t}.
\label{ratio}
\end{equation}
For $k<k_0$ this is negative. Both $\rho$ and $q$ fall, $G>0$, and $R'<0$. For $k>k_0$ the signs reverse. Thus $R$ descends to $k_0$ and then rises, for any positive weights and any two or more distinct times.

Equation \eqref{cov} also identifies data that cannot be fitted. If $y/t$ is positive and rises with time, then $y/f=(y/t)(t/f)$ rises for every $k$, since $d\ln(t/f)/dt=[1-\phi(kt)]/t>0$. Then $R'>0$ everywhere and the search runs towards $k=0$. The data $y=t^2$ are an example.

\subsection{Other data can have two minima}

Suppose that a fraction 0.42 of the sites reacts at rate 1 and 0.58 at rate $10^{-4}$, in relative units. At times 5, 300 and $10^6$ the data are 0.4175, 0.4371 and 1.0000. With equal weights, $R$ has a minimum of 0.166 at $k=0.00199$ and another of 0.158 at $k=0.174$. Between them it rises to 0.288.

At the slower rate, $f$ is 0.01, 0.45 and 1.00. The curve passes close to the second and third points and misses the first. At the faster rate, $f$ is 0.58, 1.00 and 1.00. With $A^*=0.72$ the curve matches the first point and compromises between the other two. A downhill search started on the slow side would stop at the poorer fit. Neither fit is good, because one rate cannot describe these data.

Separated rates do not always produce this result. The same populations sampled at 41 logarithmically spaced times from $10^{-2}$ to $10^8$ show one minimum in a scan from $k=10^{-6}$ to 3. Dense sampling is no guarantee, however: with the slow rate lowered to $10^{-6}$ and 121 logarithmically spaced times from $10^{-2}$ to $10^{10}$, $R$ again has two minima, near $k=1.1\times10^{-5}$ and $0.21$. The number of minima therefore depends on the choice of pulse times as well as on the rates.

\section{The scheme that remains}

These failures lead to the following procedure.
\begin{enumerate}
\item Place trial rates on a logarithmic grid from $0.01/t_{\max}$ to $30/t_{\min}$. The example uses 121 nodes, with a ratio of about 1.10 between neighbours.
\item At each node compute $A^*$ and $R$. Reject the fit if the lowest node is at either end.
\item Solve $G=0$ between the two neighbours of the lowest node. If $G$ has the same sign at both, refine the grid.
\item Recover $A=A^*(\hat k)$ and inspect the residuals.
\end{enumerate}
For arbitrary noisy data a finite grid can miss a narrow minimum, so the scan is a safeguard and not a proof of global optimality. Nor does passing step 2 show that the rate is determined. For a straight line or a constant plus 1.2 pm noise at the eight times of the example below, the lowest node lies inside the scan in roughly half of all trials. The minimum of $R$ must therefore be compared with its two limiting values on the scale of the noise, and the error of $k$ must be examined.

\section{Errors of the two parameters}

At the minimum, differentiate $F_A(A^*(k),k)=0$ to obtain $dA^*/dk=-F_{Ak}/F_{AA}$. Differentiating $R'=F_k$ then gives
\begin{equation}
R''=F_{kk}-\frac{F_{Ak}^2}{F_{AA}}.
\end{equation}
Take $w=1$. Since $\partial g/\partial k=-tg$ and $\sum rg=0$ at the minimum,
\begin{align}
F_{AA}&=2\sum f^2,\qquad F_{Ak}=2A\sum fg,\\
F_{kk}&=2A^2\sum g^2+2A\sum rtg,\\
R''&=\frac{2A^2D}{\sum f^2}+2A\sum rtg,\quad
D=\sum f^2\sum g^2-\Big(\sum fg\Big)^2.
\end{align}
For small residuals the last term of $R''$ can be dropped.

Now let the measurement errors $\varepsilon_i$ be independent, with common variance $\sigma^2$. To first order the model changes by $f\,\delta A+Ag\,\delta k$. If $J$ has columns $f$ and $Ag$, the parameter errors are $N^{-1}J^{T}\varepsilon$ with $N=J^TJ$. Their covariance is $N^{-1}J^T(\sigma^2I)JN^{-1}=\sigma^2N^{-1}$. Since $\det N=A^2D$, inverting the $2\times2$ matrix gives
\begin{equation}
\sigma_k^2=\frac{\sigma^2\sum f^2}{A^2D},\quad
\sigma_A^2=\frac{\sigma^2\sum g^2}{D},\quad
c=-\frac{\sum fg}{\sqrt{\sum f^2\sum g^2}},
\label{errors}
\end{equation}
where $c$ is the correlation of $k$ and $A$. It is negative because a faster rise and a lower plateau partly compensate. The noise is estimated by $\sigma^2=R_{\min}/(n-2)$, two parameters having been fitted to $n$ points.

Short pulses show the danger. For $kt\ll1$, $f\simeq kt$ and $g-f/k\simeq-kt^2/2$. Subtracting a multiple of $f$ from $g$ leaves $D$ unchanged, so
\begin{equation}
D\simeq\frac{k^4}{4}\left[\sum t^2\sum t^4-\Big(\sum t^3\Big)^2\right],
\end{equation}
\begin{equation}
\frac{\sigma_k}{k}\simeq\frac{2\sigma}{Ak^2}
\left[\frac{\sum t^2}{\sum t^2\sum t^4-(\sum t^3)^2}\right]^{1/2}.
\end{equation}
At fixed $A$, noise and pulse times, the relative error grows as $k^{-2}$. The initial slope $Ak$ may be well known while its factors are not. Once this error is no longer small, the linear formula itself fails.

\section{A worked fit}

The eight synthetic values below were generated with $k=20\ \mathrm{s^{-1}}$ and $A=0.100$ nm per cycle, plus offsets of about 1 pm. All weights are one.

\begin{center}
\begin{tabular}{ccc}
$t$ (s) & $y$ (nm) & residual (pm)\\
0.01 & 0.0193 & $+0.96$\\
0.02 & 0.0340 & $+0.70$\\
0.04 & 0.0547 & $-0.79$\\
0.06 & 0.0714 & $+1.14$\\
0.10 & 0.0853 & $-1.36$\\
0.15 & 0.0936 & $-1.40$\\
0.20 & 0.0992 & $+1.18$\\
0.30 & 0.1001 & $+0.59$
\end{tabular}
\end{center}

At the trial rate $20\ \mathrm{s^{-1}}$ the sums are $\sum fy=0.4547$ nm and $\sum f^2=4.542$, so $A^*=0.1001$ nm. The corresponding $R$ is $9.41\ \mathrm{pm^2}$. It is $209.6\ \mathrm{pm^2}$ at $15\ \mathrm{s^{-1}}$ and $102.2\ \mathrm{pm^2}$ at $25\ \mathrm{s^{-1}}$. A parabola through these three values has its minimum at $20.9\ \mathrm{s^{-1}}$, whereas the root of $G$ is at $20.3\ \mathrm{s^{-1}}$: the valley is not symmetric on this scale. The limiting line and constant have $R=7670.5$ and $6651.5\ \mathrm{pm^2}$, far above the minimum of $8.87\ \mathrm{pm^2}$.

The noise estimate is $\sqrt{8.87/6}=1.22$ pm, and the fit gives
\begin{equation}
k=20.3\pm0.5\ \mathrm{s^{-1}},\qquad A=0.0997\pm0.0008\ \mathrm{nm}.
\end{equation}
Both generating values lie within one standard error. The pulse for 99\% of the plateau is $t_{99}=\ln(100)/k=0.227\pm0.006$ s. The correlation is $-0.71$. By \eqref{errors}, freeing the plateau multiplies the error of $k$ by $1/\sqrt{1-c^2}=1.42$ relative to a known plateau, with the design and noise held fixed.

As a test of \eqref{errors}, 4000 noisy data sets were generated at the original parameters with 1.2 pm noise and refitted. The scatter of $k$ was $0.507\ \mathrm{s^{-1}}$, against $0.505\ \mathrm{s^{-1}}$ from the formula. For $A$ the values were 0.812 and 0.804 pm.

\section{What the rate means in a reactor}

The parameters are in the rough range of the trimethylaluminium half-cycle of alumina deposition near 473 K. For a planar surface, let $\beta$ be the reaction probability on an empty surface, $J$ the impingement flux and $N_s$ the number of Al atoms deposited per area at saturation. Then $N_s\,d\theta/dt=\beta J(1-\theta)$, so $\beta=kN_s/J$. A rough precursor pressure of 0.01 Torr gives $J=p/\sqrt{2\pi mk_BT}=1.9\times10^{18}\ \mathrm{cm^{-2}s^{-1}}$, where $m$ is the mass of a precursor molecule. Each $\mathrm{Al_2O_3}$ unit holds two Al atoms, so a film of thickness $A$, mass density $d$ and molar mass $M=102$ g/mol has $N_s=2AdN_A/M$, with $N_A$ the Avogadro constant. A rough density of $3.0\ \mathrm{g/cm^3}$ gives $N_s=3.5\times10^{14}\ \mathrm{cm^{-2}}$. Hence $\beta\approx4\times10^{-3}$, an effective value that inherits the uncertainty of the assumed pressure.

In a real reactor the surface pressure may vary during the pulse. If precursor must diffuse across a gap $L$ with diffusivity $D_g$, equating supply and consumption gives
\begin{equation}
\frac{D_g(p_0-p_s)}{L}=\beta\frac{\bar v}{4}(1-\theta)p_s
\ \Rightarrow\
\frac{p_s}{p_0}=\frac{1}{1+\mathrm{Da}(1-\theta)},
\end{equation}
with mean molecular speed $\bar v$ and $\mathrm{Da}=\beta\bar vL/(4D_g)$. Rough values $L=1$ cm and $D_g=150\ \mathrm{cm^2/s}$, the latter for nitrogen carrier gas near 1 Torr, give $\mathrm{Da}=0.23$. The rate law becomes $\theta'=k(1-\theta)/[1+\mathrm{Da}(1-\theta)]$, and integration gives $-\ln(1-\theta)+\mathrm{Da}\,\theta=kt$.

The diffusion time $L^2/D_g=6.7$ ms is not short compared with the first pulses of 10 and 20 ms, so the gap is not steady while they last. The final coverage can still obey the same law. Suppose that the gap starts empty, that the entrance pressure is $p_0$ during the pulse and zero afterwards, and that the purge lasts until the gap is empty again. Integrated over pulse and purge, the diffusion equation then has no storage term, and the time-integrated pressure falls linearly from $p_0t$ at the entrance to $P_s$ at the surface. Since $\theta'=k(1-\theta)p_s/p_0$, the integrated balance gives $P_s=p_0(t-\mathrm{Da}\,\theta/k)$, while $-\ln(1-\theta)=kP_s/p_0$. Together they reproduce the law above: precursor that reacts after the pulse makes up for the delay in filling the gap.

To size this and three other effects, noise-free data containing each one were generated from the fitted $k$ and $A$ at the same eight times, then refitted with the simple law. The other cases are a valve dead time of 3 ms, continuous parasitic growth of 0.01 nm/s, and 15\% of sites reacting ten times more slowly.

\begin{center}
\begin{tabular}{lccc}
effect & $k$ shift & $A$ shift & rms misfit\\
dead time & $-10.2\%$ & $+1.1\%$ & 1.60 pm\\
parasitic growth & $-3.0\%$ & $+2.5\%$ & 0.30 pm\\
slow sites & $-7.2\%$ & $-9.0\%$ & 0.52 pm\\
diffusion & $-14.8\%$ & $+1.1\%$ & 0.61 pm
\end{tabular}
\end{center}

The statistical errors are 2.6\% for $k$ and 0.8\% for $A$. In the steady balance, diffusion therefore moves the rate by nearly six standard errors while its misfit is half the noise. Slow sites lower the apparent plateau by 9\%, also with a misfit below the noise. For these assumed conditions, small residuals do not establish that $k$ is an intrinsic surface rate or that $A$ is the final plateau. Longer pulses would test the plateau, and changing the gap or the diffusivity would test the transport contribution.

\section*{Calculated quantities}
\begin{verbatim}
generating k = 20.0 1/s, A = 0.100 nm/cycle
t (s), data (nm), fit (nm), residual (pm)
  0.01  0.0193  0.0183  +0.96
  0.02  0.0340  0.0333  +0.70
  0.04  0.0547  0.0555  -0.79
  0.06  0.0714  0.0703  +1.14
  0.10  0.0853  0.0867  -1.36
  0.15  0.0936  0.0950  -1.40
  0.20  0.0992  0.0980  +1.18
  0.30  0.1001  0.0995  +0.59
trial k (1/s), A* (nm), R (1e-6 nm2)
  5  0.1654  3168.44
  10  0.1216  1035.40
  15  0.1074  209.62
  20  0.1001  9.41
  25  0.0954  102.20
  40  0.0874  924.57
R for k->0 (line): 7670.5 e-6 nm2
R for k->inf (constant): 6651.5 e-6 nm2
R at minimum: 8.871 e-6 nm2
fitted k = 20.316 +- 0.520 1/s (2.56 %)
fitted A = 0.09974 +- 0.00081 nm (0.81 %)
correlation of k and A = -0.710
estimated noise sigma = 1.216 pm
99% saturation time = 0.2267 +- 0.0058 s
repeated fits: 4000 runs, noise 1.2 pm
  std k: runs 0.507, formula 0.505 1/s
  std A: runs 0.812, formula 0.804 pm
  correlation: runs -0.716, formula -0.714
two populations (0.42 at rate 1, 0.58 at rate 1e-4), relative units:
  times and data: (5, 0.4175), (300, 0.4371), (1e+06, 1.0000)
  minimum at k = 0.00201, R = 0.166
  minimum at k = 0.173, R = 0.158
  highest R between them = 0.288
  minima with 41 dense times: 1
T = 473 K, precursor 0.01 Torr, film 3.0 g/cm3
impingement flux = 1.902e+18 1/(cm2 s)
Al deposited per cycle = 3.535e+14 1/cm2
initial reaction probability = 3.77e-03
D = 150 cm2/s, gap = 1 cm, Da = 0.234
diffusion time 6.7 ms, 1/k 49.2 ms
dead time 3 ms; parasitic growth 0.01 nm/s
slow sites: fraction 0.15, rate ratio 0.1
neglected effect: shift of k (%), of A (%), rms misfit (pm)
  dead time: -10.2, +1.1, 1.60
  parasitic: -3.0, +2.5, 0.30
  slow sites: -7.2, -9.0, 0.52
  diffusion: -14.8, +1.1, 0.61
\end{verbatim}
